\section*{Phase equilibria from sampled hulls, Newton equations and tangent distances}

\section{What goes wrong}
A Newton solver for phase equilibrium can converge to the wrong answer without any sign of trouble. Take a model W--Ti--Mo alloy with atomic fractions $0.60,0.34,0.06$ at 950 K. Two bcc compositions satisfy every equality of chemical potentials and the mass balance, with positive amounts. Yet an hcp phase that should hold 16\% of the atoms is missing. The energy penalty is 0.043 meV/atom.

Sampling free energies on a grid does not settle the matter either. With 20 intervals per edge of the composition triangle, the sampled energy lies 0.39 meV/atom above the true minimum of the model, nine times that penalty. The scheme below uses the sampled hull to find candidates, Newton's method to refine them, and the tangent distance to decide whether the refined state is global.

\section{Model and conventions}
Temperature, pressure and overall composition $z$ are fixed, with all $z_i>0$. Interfaces and stress are left out. Phase $\phi$ is a substitutional regular solution with $c$ components and energy per atom
\begin{equation}
g_\phi(x)=kT\sum_i x_i\ln x_i+\sum_i x_i g^0_{\phi i}+\tfrac12x^T\Omega x .
\label{g}
\end{equation}
Here $\sum_i x_i=1$, and $\Omega$ is symmetric with zero diagonal, so the factor $\tfrac12$ counts each pair once. The mixing entropy is that of random occupation (mean field). Energies are measured from the bcc elements.

The chemical potential is the derivative of $Ng(n/N)$ with respect to $n_i$, where $N=\sum_i n_i$:
\begin{equation*}
\mu_i^\phi=g+\partial_i g-\sum_jx_j\partial_jg,\qquad
\partial_i g=kT(\ln x_i+1)+g_i^0+(\Omega x)_i .
\end{equation*}
The sum is $kT\sum_j x_j\ln x_j+kT+x\cdot g^0+x^T\Omega x$. Subtracting it from $g$ leaves $-kT-\tfrac12x^T\Omega x$, hence
\begin{equation}
\mu_i^\phi=kT\ln x_i+g_i^0+(\Omega x)_i-\tfrac12x^T\Omega x .
\label{mu}
\end{equation}

\section{The tangent criterion}
Let $G(z)$ be the least value of $\sum_\alpha f_\alpha g_\alpha(x^\alpha)$ with $f_\alpha\ge0$ and $\sum_\alpha f_\alpha x^\alpha=z$. Summing components gives $\sum_\alpha f_\alpha=1$. Define
\begin{equation}
D_\phi(x)=g_\phi(x)-\mu\cdot x .
\end{equation}
A state with all $f_\alpha>0$ is a global minimum if and only if some $\mu$ gives $D_\phi\ge0$ for every phase and composition, with $D=0$ at each $x^\alpha$.

\emph{Sufficiency.} Any competing state $(h_\beta,y^\beta)$ obeys
\[
\sum_\beta h_\beta g_\beta(y^\beta)\ge\mu\cdot\sum_\beta h_\beta y^\beta
=\mu\cdot z=\sum_\alpha f_\alpha g_\alpha(x^\alpha).
\]

\emph{Necessity.} Extend $G$ to arbitrary nonnegative amounts $n$. It is convex, because two states may be placed side by side, and $G(tn)=tG(n)$. At the interior point $z$ it has a supporting plane, $G(n)\ge G(z)+\mu\cdot(n-z)$. Setting $n=tz$ gives $(t-1)[G(z)-\mu\cdot z]\ge0$ for $t$ on both sides of 1, so $G(z)=\mu\cdot z$. Then $g_\phi(y)\ge G(y)\ge\mu\cdot y$, which is $D\ge0$. Finally $\sum_\alpha f_\alpha D(x^\alpha)=G(z)-\mu\cdot z=0$ with no negative term, so each term vanishes.

The slope of $x\ln x$ diverges at $x=0$, so the touching points are interior. There $\partial_i g-\mu_i=\lambda$ for all $i$. Multiplying by $x_i$, summing and using $\mu\cdot x=g$ gives $\lambda=\sum_jx_j\partial_jg-g$, and therefore $\mu_i=\mu_i^\phi$. Equal potentials thus follow from the criterion, but they do not imply $D\ge0$ elsewhere.

\section{Sampling the hull}
Let $x_s$ be sampled compositions with energies $g_s$. The lower hull at $z$ is the linear program
\begin{equation}
G_h=\min_{\lambda_s\ge0}\sum_s\lambda_sg_s,\qquad \sum_s\lambda_sx_s=z .
\end{equation}
Its dual variables form a plane $\mu_h$ with $G_h=\mu_h\cdot z$. The samples are allowed states, so $G\le G_h$. Let $d$ be the least value of $D_h=g-\mu_h\cdot x$ over all phases and compositions. Writing $g=\mu_h\cdot x+D_h$ in the true minimum gives
\begin{equation}
G_h+d\le G\le G_h .
\label{bracket}
\end{equation}
The lower side is rigorous if $d$ is the true minimum, and a multistart search does not prove that. In the example, $G_h=-22.413$ meV and the search finds $d=-0.511$ meV. The bracket is therefore $-22.924$ to $-22.413$ meV, and the refined value $-22.800$ meV lies inside.

For a regular grid there is a second bound. Write each equilibrium composition as $x^\alpha=\sum_kw_kv_k$, with $v_k$ the corners of the grid triangle around it. Replacing $x^\alpha$ by these corners is allowed in the linear program. Since $\sum_\alpha f_\alpha\sum_kw_k\,\mu\cdot v_k=\mu\cdot z=G$,
\begin{equation}
0\le G_h-G\le\sum_\alpha f_\alpha\sum_kw_kD(v_k).
\label{gridbound}
\end{equation}
For 20, 40, 80 and 160 intervals the excess is 0.388, 0.137, 0.066 and 0.007 meV/atom, against bounds of 0.883, 0.317, 0.133 and 0.014. The decrease is uneven. The bound depends on where each $x^\alpha$ sits in its triangle, and it vanishes if all of them fall on grid points. Extrapolating in the grid spacing is therefore unsafe.

\section{Descent on the tangent distance}
Hull vertices must be moved to minima of $D$. At the current $x$ put $b=g^0+\Omega x-\mu$, keep the entropy, and linearise the quadratic term. Minimising $kT\sum_i y_i\ln y_i+b\cdot y$ with $\sum_i y_i=1$ gives
\begin{equation}
x_i'=\frac{e^{-b_i/kT}}{\sum_je^{-b_j/kT}} .
\label{descent}
\end{equation}
With $\delta=x'-x$, the exact change is
\[
D(x')-D(x)=kT\sum_i(x_i'\ln x_i'-x_i\ln x_i)+b\cdot\delta+\tfrac12\delta^T\Omega\delta .
\]
By \eqref{descent}, $b_i=-kT\ln x_i'$ plus a constant, which drops out because $\sum_i\delta_i=0$. The terms in $x_i'\ln x_i'$ cancel, leaving
\begin{equation}
D(x')-D(x)=-kT\sum_i x_i\ln\frac{x_i}{x_i'}+\tfrac12\delta^T\Omega\delta .
\end{equation}
Pinsker's inequality bounds the sum below by $\tfrac12\|\delta\|_1^2$. The positive entries of $\delta$ add to $\|\delta\|_1/2$, as do the magnitudes of the negative ones, so $\|\delta\|_2^2\le\tfrac12\|\delta\|_1^2$. Let $\omega_+$ be the largest eigenvalue of $\Omega$ on zero-sum vectors, or zero if that is negative. Then
\begin{equation}
D(x')-D(x)\le\left(\tfrac14\omega_+-\tfrac12kT\right)\|\delta\|_1^2 .
\end{equation}
The descent is monotone if $\omega_+\le2kT$. Here $\omega_+=0.074$ eV and $2kT=0.164$ eV. The condition is sufficient, not necessary. When it fails, a line search on $D$ restores the guarantee.

Near a fixed point, errors are multiplied by $-(\mathrm{diag}\,x-xx^T)\Omega/kT$. On zero-sum vectors the Hessian of $D$ is $kT(\mathrm{diag}\,x-xx^T)^{-1}+\Omega$, with the inverse taken on that space. A null vector of the Hessian is an error mode with multiplier 1, so the descent becomes very slow near a spinodal.

\section{Newton equations}
For $p$ phases the unknowns are $L_i^\alpha=\ln x_i^\alpha$, $f_\alpha$ and $\mu_i$. There are $pc+p+c$ of them, and as many equations:
\begin{align}
kTL_i^\alpha+g_{\alpha i}^0+(\Omega x^\alpha)_i-\tfrac12x^{\alpha T}\Omega x^\alpha-\mu_i&=0,\\
\sum_ie^{L_i^\alpha}-1&=0,\\
\sum_\alpha f_\alpha x_i^\alpha-z_i&=0 .
\end{align}
Logarithms keep fractions positive. Since $\partial x_j/\partial L_j=x_j$, the derivative of the first line with respect to $L_j^\alpha$ is
\begin{equation}
kT\delta_{ij}+\left[\Omega_{ij}-(\Omega x^\alpha)_j\right]x_j^\alpha ,
\end{equation}
and its derivative with respect to $\mu_j$ is $-\delta_{ij}$. The second line contributes $x_j^\alpha$, and the third $f_\alpha x_i^\alpha\delta_{ij}$ and $x_i^\alpha$. Steps are scaled so that no $L$ changes by more than 1.

Near a solution with nonsingular Jacobian, convergence is quadratic. In the example, halving a small initial error reduced the error after one step by a factor 4.00. From compositions disturbed by about 10\%, the largest residuals were $8\times10^{-3}$, $4\times10^{-4}$, $3\times10^{-7}$ and $4\times10^{-13}$.

The Jacobian is singular when the phase compositions are linearly dependent: some change of amounts then has $\sum_\alpha\delta f_\alpha x^\alpha=0$ and leaves every equation satisfied. This happens when two compositions merge at a critical point, or when $p>c$. A solution with a negative $f_\alpha$ must be rejected: either the assumed set of phases is wrong, or Newton's method has reached the wrong root for that set.

\section{Proving global stability}
A search for negative $D$ can miss a narrow minimum. Two bounds turn the search into a proof, up to rounding and the Newton residual.

\emph{Near a touching point} $D$ is zero, so a positive lower bound is impossible and convexity is used instead. On the convex set $x_i\le u_i$, a zero-sum vector $\delta$ obeys
\begin{equation}
\delta^T(\nabla^2D)\delta=kT\sum_i\frac{\delta_i^2}{x_i}+\delta^T\Omega\delta
\ge\delta^T\left[kT\,\mathrm{diag}(1/u_i)+\Omega\right]\delta .
\end{equation}
If the right side is positive, $D$ is convex there and cannot fall below its stationary value, zero. Put $u_i=x_i^\alpha+s$ and find the largest usable $s$ by bisection. A positive $s$ exists if $x^\alpha$ lies strictly outside the spinodal.

\emph{Elsewhere}, consider a triangle with corners $v_k$, centroid $a$ and largest centroid--corner distance $r$. The entropy term is convex and lies above its tangent at $a$. The second-order part of the quadratic term is at least $-\tfrac12\kappa r^2$, where $-\kappa$ is the lowest eigenvalue of $\Omega$ on zero-sum vectors ($\kappa=0$ if none is negative). A linear function is least at a corner, so throughout the triangle
\begin{equation}
D(x)\ge D(a)+\min_k\nabla D(a)\cdot(v_k-a)-\tfrac12\kappa r^2 .
\end{equation}
Discard a triangle if this bound is positive or if all its corners lie in one convex set from the previous step. Otherwise split it into four. As triangles shrink the bound approaches $D(a)$; at an edge the logarithmic slope is multiplied by a length that vanishes faster. The procedure therefore ends if $D>0$ away from the listed touching points. The example needed 134 triangles for both phases together, with $\kappa=0.260$ eV.

\section{Pseudocode and cost}
\begin{verbatim}
S = grid compositions of every phase
repeat up to a cycle limit:
  Gh, muh, active = linear_program(S, z)
  C = descend from active vertices on Dh
  merge members of C: same phase, same minimum
  A = minima of Dh from many starts
  x, f, mu, ok = newton(C, z)
  if ok, all f > 0, phases distinct:
    M = minima of D from many starts
    if min D(M) >= -eps: leave loop
    A = A + M
  add members of A with negative distance to S
certify(x, mu):
  proved           -> return x, f, mu
  negative D found -> add that point, resume
  depth limit      -> report undecided
\end{verbatim}
A grid with $n$ intervals has $\binom{n+c-1}{c-1}$ points per phase: 231 for $n=20$, $c=3$. A dense Newton step costs of order $(pc+p+c)^3$ operations, with 15 unknowns here. Grid and subdivision grow rapidly with $c$, so for many components a coarse grid that gains points by descent keeps the linear program small. The triangles then become simplices.

Undecided cases arise at phase boundaries, where an unlisted phase of zero amount also has $D=0$. Adding its composition to the list of touching points cures this. At a critical point the convex set shrinks to nothing and the proof fails.

\section{Worked example}
The parameters are $\Omega_{\rm WTi}=0.26$, $\Omega_{\rm TiMo}=0.02$ and $\Omega_{\rm WMo}=0$ eV in both phases. The hcp reference lies 0.15 eV above bcc for W and Mo. For Ti it is $-0.043(1-T/1155\,{\rm K})$ eV, or $-7.63$ meV at 950 K. After two cycles the result is
\begin{center}
\begin{tabular}{lcccc}
phase & W & Ti & Mo & amount\\
bcc & 0.857 & 0.070 & 0.072 & 0.687\\
bcc & 0.068 & 0.873 & 0.060 & 0.152\\
hcp & 0.006 & 0.986 & 0.008 & 0.162
\end{tabular}
\end{center}
The Ti balance is $0.687(0.070)+0.152(0.873)+0.162(0.986)=0.34$. The potentials of W, Ti and Mo are $-10.09$, $-8.77$ and $-229.41$ meV, so
\[
G=0.60(-10.09)+0.34(-8.77)+0.06(-229.41)=-22.80\ \text{meV/atom},
\]
or $-2.20$ kJ/mol.

For the metastable bcc pair, the least hcp tangent distance is $-0.515$ meV. This is the energy change per atom of the first hcp formed. If the driving force fell linearly to zero as the hcp amount grew to 0.162, the total gain would be $\tfrac12(0.162)(0.515)=0.042$ meV/atom, close to the computed 0.043. A small energy error thus accompanies a large error in phase amounts.

At the same $z$ and $\Omega$, the model gives W-rich bcc plus hcp at 900 K and two bcc phases at 1000 K.

\subsection{Oxide stability}
Let TiO be stoichiometric, with energy $g_{\rm ox}$ per Ti, in contact with ideal O$_2$ gas. Oxygen dissolved in the metal is neglected. It appears when $g_{\rm ox}\le\mu_{\rm Ti}+\mu_{\rm O}$, where $\mu_{\rm O}=\tfrac12kT\ln p$ plus a constant. Subtracting the same condition for pure hcp Ti removes $g_{\rm ox}$:
\begin{equation}
\frac{p}{p_{\rm pure}}=\exp\frac{2(g^0_{\rm Ti,hcp}-\mu_{\rm Ti})}{kT}=a_{\rm Ti}^{-2}.
\end{equation}
At equilibrium $a_{\rm Ti}=\exp[(-8.77+7.63)/81.87]=0.986$, and the ratio is 1.03. In this model, an alloy with 34\% Ti protects its Ti from this oxide hardly better than pure Ti does, because separation leaves Ti-rich phases whose Ti potential is close to that of pure Ti. The unseparated bcc solution has $a_{\rm Ti}=1.33$ and a ratio of 0.57: it is supersaturated, and TiO becomes stable at a lower pressure. This state lies inside the spinodal: along W--Ti exchange, $\delta=(1,-1,0)$, the curvature is $kT(1/0.60+1/0.34)-2(0.26)=-0.14$ eV. Whether another oxide forms first is not decided here. Real hcp Ti can dissolve roughly 30 at.\% oxygen before an oxide forms. The oxygen is interstitial, with one octahedral site per Ti, so 30 at.\% fills a fraction $\theta=0.3/0.7=0.43$ of the sites. Random filling alone would then lower the Ti potential by $-kT\ln(1-\theta)\approx46$ meV, more than the differences above. The ratios therefore compare oxygen-free model metals and are not thresholds for real films.

\subsection{Relation to real barrier films}
A titanium--tungsten barrier film with 10 wt.\% Ti contains roughly 30 at.\% Ti, near the value used here. The 6\% Mo is an addition of the model, and 950 K is above the melting point of aluminium, so a barrier under aluminium wiring could not be used there. The interaction energies are rough, so the phase amounts illustrate the method and do not predict a particular film.

Real films break the assumption of stress-free bulk equilibrium. The following estimates use rough inputs.

\emph{Interfaces.} For an interface energy $\gamma=0.5$ J/m$^2$ and atomic volume $V=0.017$ nm$^3$, the capillary shift $2\gamma V/r$ is about 11 meV/atom at $r=10$ nm, some twenty times the hcp driving force. A free hcp sphere in the metastable pair would need a radius above about 200 nm to grow.

\emph{Coherency.} Two layers of equal modulus with misfit $\varepsilon$ share it as strains $f_2\varepsilon$ and $-f_1\varepsilon$, which minimises their energy and gives $f_1f_2YV\varepsilon^2$. For the metastable bcc pair, with amounts 0.67 and 0.33, biaxial modulus $Y=200$ GPa and $\varepsilon=3.3\%$, this is about 5 meV/atom. Separation of the single bcc solution gains only 7.3 meV/atom. At the stress-free compositions the chemical energy is stationary, while the strain energy falls as the misfit shrinks, so coherent layers would equilibrate at compositions closer together.

\emph{Short-range order.} For a binary alloy with $Z$ neighbours, each unlike bond costs $\Omega/Z$. Let $d_i$ be the deviation of the occupation of site $i$ by component 1 from its mean $x_1$. The indicator of an unlike bond is then $2x_1x_2+(x_2-x_1)(d_i+d_j)-2d_id_j$. Summed over all bonds, the linear part vanishes at fixed composition. The products $d_id_j$ on different bonds are uncorrelated in a random alloy, each with variance $(x_1x_2)^2$, so each bond adds $4(x_1x_2)^2$ to the variance of the number of unlike bonds. There are $Z/2$ bonds per atom. The second-order free energy, minus the energy variance over $2kT$, is $-\Omega^2(x_1x_2)^2/(ZkT)$. Using the W and Ti fractions with $Z=8$ gives about $-0.4$ meV/atom in each bcc phase and $-4.3$ in the single solution. Fluctuations involving Mo are omitted there. For three components the same argument gives $-\mathrm{tr}(\Omega C\Omega C)/(4ZkT)$ with $C=\mathrm{diag}\,x-xx^T$, which is about $-0.57$ in each bcc phase and $-4.9$ in the single solution. The first value is comparable with the hcp driving force, so the presence of hcp is sensitive to the mean-field assumption.

\emph{Dissolved oxygen.} One atomic per cent lowers the Ti potential by 0.8 meV through ideal dilution alone, again comparable with that driving force.

\emph{Kinetics.} With a diffusion prefactor of $10^{-4}$ m$^2$/s, crossing 10 nm takes about $10^{17}$ s for a lattice barrier of 5.5 eV, a rough value for W, and 400 s for a boundary barrier of 2.75 eV. Titanium should lower the lattice barrier, and each eV less shortens the time by a factor of about $2\times10^5$. If both routes are slow, the film can remain a single solution, but only as a frozen state: in the model it is inside the spinodal, so no nucleation barrier holds it. In the oxygen-free model, the TiO threshold ratio is then 0.57, not 1.03.

\section*{Calculated quantities}
\begin{verbatim}
T = 950 K, kT = 0.081865 eV
overall atomic fractions W, Ti, Mo: [0.6  0.34 0.06]
interactions W-Ti, Ti-Mo, W-Mo: 0.260, 0.020, 0.000 eV
hcp minus bcc: W, Mo 0.150 eV; Ti -0.007632 eV
Ti transition: heat 0.043 eV, temperature 1155 K
zero-sum eigenvalues of Omega: -0.26040, 0.07373 eV
first hull (grid 20): -0.0224126 eV/atom, 3 vertices
least D for first hull plane: -0.5111 meV
hull-Newton-test cycles: 2
bcc: W 0.857417, Ti 0.070277, Mo 0.072306; amount 0.68662
bcc: W 0.067588, Ti 0.872530, Mo 0.059881; amount 0.15186
hcp: W 0.006314, Ti 0.985888, Mo 0.007799; amount 0.16152
mu W, Ti, Mo: -0.0100897, -0.0087702, -0.2294083 eV
equilibrium energy: -0.02280018 eV/atom = -2.19988 kJ/mol
Newton residuals, mixed eV and fractions: 7.6e-03 3.5e-04 3.2e-07 4.2e-13
Newton error ratio on halving the start error: 4.0006
global test passed, triangles examined: 134
grid 20: hull excess 0.38757 meV/atom, bound 0.88271 meV/atom
grid 40: hull excess 0.13736 meV/atom, bound 0.31712 meV/atom
grid 80: hull excess 0.06582 meV/atom, bound 0.13335 meV/atom
grid 160: hull excess 0.00727 meV/atom, bound 0.01376 meV/atom
single bcc minus equilibrium: 7.3103 meV/atom
metastable bcc: W 0.86787, Ti 0.06842, Mo 0.06372; amount 0.66591
metastable bcc: W 0.06608, Ti 0.88133, Mo 0.05259; amount 0.33409
metastable pair minus equilibrium: 0.04340 meV/atom
least hcp D for metastable plane: -0.51491 meV
Ti activity, hcp Ti reference: equilibrium 0.98619, single bcc 1.32548
TiO threshold pressure / pure Ti: equilibrium 1.02820, single bcc 0.56918
oxide threshold from linear program: -0.0087702 eV
900 K: bcc W 0.8611 Ti 0.0561 amount 0.6951; hcp W 0.0047 Ti 0.9871 amount 0.3049
1000 K: bcc W 0.8531 Ti 0.0836 amount 0.6722; bcc W 0.0810 Ti 0.8659 amount 0.3278
rough inputs: interface 0.5 J/m2, radius 10 nm, modulus 200 GPa
rough lattice lengths W, bcc Ti: 0.317, 0.330 nm
capillary shift: 10.565 meV/atom; critical hcp radius: 205.19 nm
coherent bcc pair: misfit 3.288 percent, strain energy 5.082 meV/atom
short-range order, 8 neighbours: W-rich -0.3748, Ti-rich -0.3590, single bcc -4.2956 meV/atom
rough diffusion: prefactor 1e-04 m2/s, barriers 5.50 eV lattice, 2.75 eV boundary
time over 10 nm: lattice 1.51e+17 s, boundary 3.88e+02 s
ideal dilution by 1 at.% oxygen: Ti potential shift -0.823 meV
\end{verbatim}
